# Bayesian dopant densities from Hall data with an uncertain Hall factor

A device calculation for a wide-gap semiconductor needs an acceptor density, a density of compensating donors and an ionization energy. All three can be fitted to Hall data taken over a range of temperature. Before the fit, one must decide whether to set the Hall factor to one and accept the small error bars that follow, or to carry it as an unknown and perhaps pay for a separate chemical measurement of the acceptors. In the simulated example below, the first choice, made with the density-of-states prefactor also held at its nominal value, gives an acceptor density 2.2 times the true one with a stated error of 5%, and in this data set the residuals give no warning; in about two thirds of repeated data sets they would still pass an ordinary test.

## Two measurements by hand

Let \(p\) be the hole density. A Hall experiment reports \(p_H=1/(eR_H)=p/r\), where \(R_H\) is the Hall coefficient and \(r\) the Hall factor. Take first a sample with acceptors only, of density \(N_A\), with a known ionization energy \(E\) and a constant \(r\).

At high temperature every acceptor is ionized, so \(p=N_A\). In freeze-out few are ionized, and mass action gives \(p^2=\phi N_A\), with
\[
\phi=c\,\frac{N_V}{g}\,e^{-E/kT}.
\]
Here \(N_V\) is the nominal density of states of the valence band, \(g\) the acceptor degeneracy, and \(c\) a factor near one that allows for errors in the mass and in \(g\). Write \(a=\ln N_A\), \(\rho=\ln r\), \(\gamma=\ln c\), and collect the known part in \(h=\ln(N_Ve^{-E/kT}/g)\). The two measured logarithms are
\[
y_1=a-\rho,\qquad y_2=\tfrac12(a+\gamma+h)-\rho .
\]
Eliminating \(a\) gives
\[
2y_2-y_1=(a+\gamma+h-2\rho)-(a-\rho)=\gamma-\rho+h .
\]
Noiseless data thus fix \(a-\rho\) and \(\kappa=\gamma-\rho\), which are two numbers for three unknowns. Adding the same amount to \(a\), \(\rho\) and \(\gamma\) changes nothing that is measured.

Prior knowledge must settle the rest. Let \(\rho\) and \(\gamma\) have independent Gaussian priors of mean zero and standard deviations \(\sigma_r\) and \(\sigma_c\), and let the prior of \(a\) be flat. With \(\kappa\) known, \(\gamma=\kappa+\rho\), and minus twice the log-probability of \(\rho\) is, up to a constant,
\[
\frac{\rho^2}{\sigma_r^2}+\frac{(\kappa+\rho)^2}{\sigma_c^2}
=\frac{(\rho+w\kappa)^2}{V}+\text{terms without }\rho .
\]
Matching the coefficients of \(\rho^2\) and \(\rho\) gives
\[
V=\frac{\sigma_r^2\sigma_c^2}{\sigma_r^2+\sigma_c^2},\qquad
w=\frac{V}{\sigma_c^2}=\frac{\sigma_r^2}{\sigma_r^2+\sigma_c^2}.
\]
So \(\rho\) is Gaussian with mean \(-w\kappa\) and variance \(V\). Since \(a=y_1+\rho\), the logarithm of the acceptor density has the same variance.

For \(\sigma_r=0.25\) and \(\sigma_c=0.30\), \(V=0.0625\times0.0900/0.1525=0.0369\), and \(\sqrt V=0.192\). Noiseless data leave \(N_A\) uncertain by about 19%. If the prefactor is known, \(\sigma_c\to0\) and the uncertainty vanishes. If it is unknown, \(\sigma_c\to\infty\) and \(V\to\sigma_r^2\), so the data teach nothing about \(r\).

## Where the Hall factor comes from

For a parabolic isotropic band in a weak magnetic field \(B\), let \(\tau\) be the energy-dependent relaxation time, \(m\) the mass and \(\omega_c=eB/m\). To first order in \(B\),
\[
\sigma_{xx}=\frac{pe^2}{m}\langle\tau\rangle,\qquad
\sigma_{xy}=\frac{pe^2}{m}\,\omega_c\langle\tau^2\rangle,
\]
in magnitude. The average uses the weight \(x^{3/2}e^{-x}\), with \(x\) the hole energy divided by \(kT\). Hence
\[
R_H=\frac{\sigma_{xy}}{B\sigma_{xx}^2}=\frac{1}{pe}\,\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2},
\qquad r=\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.
\]
For \(\tau\propto x^q\), \(\langle\tau^n\rangle\propto\Gamma(nq+\tfrac52)/\Gamma(\tfrac52)\), and
\[
r=\frac{\Gamma(2q+\frac52)\,\Gamma(\frac52)}{\Gamma(q+\frac52)^2}.
\]
Acoustic-phonon scattering, \(q=-\tfrac12\), gives 1.178. Ionized-impurity scattering in its simple power-law form, \(q=\tfrac32\), gives 1.933. In this band model \(r\) cannot fall below one, because a mean square is at least the squared mean. Warped bands are not bound by that result. The inference therefore uses a flexible form,
\[
r(T)=r_0\,(T/T_0)^s,\qquad T_0=400\ \text{K}.
\]

## The full statistical model

Now admit donors of density \(N_D<N_A\), all ionized. Holes obey Boltzmann statistics, and there is one sharp acceptor level. In atomic units, with \(kT\) as an energy,
\[
N_V=2\left(\frac{m\,kT}{2\pi}\right)^{3/2}.
\]
With \(\mu\) the Fermi level and \(E_V\) the band edge, \(p=N_Ve^{(E_V-\mu)/kT}\) for \(c=1\). The acceptor level lies at \(E_V+E\), so the ionized density is
\[
N_A^-=\frac{N_A}{1+g\,e^{(E_V+E-\mu)/kT}}=\frac{N_A}{1+p/\phi}.
\]
The factor \(c\) in \(\phi\) corrects the ratio \(N_V/g\). Neutrality, \(p+N_D=N_A^-\), becomes \((p+N_D)(\phi+p)=\phi N_A\), or
\[
p(p+N_D)=\phi\,(N_A-N_D-p).
\]
This is a quadratic in \(p\). Its positive root, multiplied above and below by the conjugate so that no close numbers are subtracted, is
\[
p=\frac{2\phi(N_A-N_D)}{N_D+\phi+\sqrt{(N_D+\phi)^2+4\phi(N_A-N_D)}} .
\]

Two low-temperature limits show what the data can see. In compensated freeze-out, \(p\) is small beside both \(N_D\) and \(N_A-N_D\), and
\[
p_H\simeq\frac{\phi}{r}\left(\frac{N_A}{N_D}-1\right).
\]
The densities enter through their ratio alone. Put \(\beta=1/kT\). Then \(\ln\phi\) contains \(-\tfrac32\ln\beta-\beta E\), and \(-\ln r\) contains \(+s\ln\beta\), so
\[
-\frac{d\ln p_H}{d\beta}=E+\tfrac32kT-s\,kT .
\]
A fit that assumes \(s=0\) assigns the last term to \(E\). For \(s=-0.5\) at 200 K this adds \(0.5\times0.0172=0.009\) eV. In the opposite limit, \(N_D\ll p\ll N_A\), \(p_H\simeq\sqrt{\phi N_A}/r\) and the slope is \(\tfrac12E+\tfrac34kT-s\,kT\). The activation energy is halved, so the curvature between the two regimes carries information on \(N_D\).

## The exact degeneracy and the weak directions

Multiply \(N_A\), \(N_D\), \(r_0\) and \(c\) by one number \(\lambda\). Then \(\phi\) becomes \(\lambda\phi\), and \(\lambda p\) solves the new neutrality equation because both sides gain \(\lambda^2\). The ratio \(p/r\) is unchanged. The data therefore depend on five quantities,
\[
\mathbf u=\left(\ln\frac{N_A}{r_0},\ \ln\frac{N_D}{r_0},\ E,\ \kappa=\ln\frac{c}{r_0},\ s\right),
\]
and not on six.

The same fact appears in the sensitivities. Let \(X=N_A-N_D-p\), and take the logarithm of the neutrality equation:
\[
\ln p+\ln(p+N_D)-\ln X=\ln\phi .
\]
Differentiate, and collect the terms in \(d\ln p\). Their coefficient is
\[
D=1+\frac{p}{p+N_D}+\frac pX,
\]
and the derivatives are
\[
\frac{\partial\ln p}{\partial\ln c}=\frac1D,\qquad
\frac{\partial\ln p}{\partial E}=-\frac{1}{kT\,D},\qquad
\frac{\partial\ln p}{\partial\ln N_A}=\frac{N_A}{XD},
\]
\[
\frac{\partial\ln p}{\partial\ln N_D}=-\frac{N_D}{D}\left(\frac1{p+N_D}+\frac1X\right).
\]
The derivatives with respect to \(\ln c\), \(\ln N_A\) and \(\ln N_D\) add up to
\[
\frac1D\left(1+\frac{N_A-N_D}{X}-\frac{N_D}{p+N_D}\right)
=\frac1D\left(1+\frac pX+\frac{p}{p+N_D}\right)=1,
\]
because \(N_A-N_D=X+p\). The derivative of \(\ln p_H\) with respect to \(\ln r_0\) is \(-1\), which cancels this sum at every temperature.

Other directions are merely weak. They are found from the singular values of the matrix of sensitivities, one row per temperature, divided by the relative noise.

## The floor on the variance

Let the priors of \(\ln N_A\) and \(\ln N_D\) be flat, with limits placed on \(N_A/r_0\) and \(N_D/N_A\). Let \(E\) be uniform in a window and \(s\) Gaussian, both independent of \(\rho=\ln r_0\) and \(\gamma=\ln c\), whose priors are those of the hand example. The change of variables from the six parameters to \((\mathbf u,\rho)\) has unit Jacobian. The likelihood and the limits depend on \(\mathbf u\) alone, so the only factor containing \(\rho\) is the Gaussian pair already treated. Given \(\mathbf u\), \(\rho\) has mean \(-w\kappa\) and variance \(V\), whatever the data.

The total variance is the mean conditional variance plus the variance of the conditional mean:
\[
\operatorname{Var}(\ln r_0)=V+w^2\operatorname{Var}(\kappa),
\]
\[
\operatorname{Var}(\ln N_A)=V+\operatorname{Var}\!\left(\ln\frac{N_A}{r_0}-w\kappa\right).
\]
Neither can fall below \(V\), however precise or numerous the Hall data. The same argument holds for \(\ln N_D\). It does not hold for \(E\) or for \(N_D/N_A\), which are functions of \(\mathbf u\).

The floor rests on the scaling symmetry. A chemical measurement of \(N_A\) breaks it, and so would a trusted law tying \(E\) to the absolute dopant density. An unknown layer thickness, in contrast, multiplies \(p_H\) by a constant and widens the effective prior of \(r_0\).

## Sampling the posterior

For data \(y_i=\ln p_{H,i}\) with independent Gaussian errors of standard deviation \(\sigma\), the log-posterior is, inside the prior windows and up to a constant,
\[
\ln\pi=-\frac12\left[\sum_i\frac{(y_i-\ln p_H(T_i))^2}{\sigma^2}
+\frac{\rho^2}{\sigma_r^2}+\frac{\gamma^2}{\sigma_c^2}+\frac{s^2}{\sigma_s^2}\right].
\]
Long, narrow posteriors suit the affine-invariant stretch move, which needs no tuning to the different scales of the parameters. Keep a set of walkers in \(d\) dimensions, divided into two halves. To update a walker \(\mathbf x\), choose a partner \(\mathbf x'\) from the other half, which is held fixed, and propose
\[
\mathbf y=\mathbf x'+z(\mathbf x-\mathbf x'),\qquad
G(z)\propto z^{-1/2},\quad \tfrac12\le z\le2 .
\]
With \(v\) uniform on \((0,1)\), \(z=(1+v)^2/2\) has this density.

The acceptance rule follows from detailed balance along the ray from \(\mathbf x'\). Let \(\ell\) be the old distance and \(\ell'=z\ell\) the new one. The forward proposal density in \(\ell'\) is \(G(z)/\ell\). The reverse one is \(G(1/z)/\ell'\), and since \(G(1/z)=zG(z)\), it is also \(G(z)/\ell\). The proposal is symmetric in distance. The target density in distance, however, is \(\pi\,\ell^{d-1}\), because volume grows as \(\ell^{d-1}d\ell\). The move is therefore accepted with probability
\[
\min\left[1,\ z^{d-1}\,\frac{\pi(\mathbf y)}{\pi(\mathbf x)}\right].
\]

The procedure is then:

1. Find the posterior maximum by least squares and scatter the walkers around it.
2. Update the two halves in turn, and discard the early steps.
3. Estimate the autocorrelation time, and continue until the run is many times longer.
4. Report intervals and correlations together with the singular directions.

## A simulated silicon carbide sample

The data are synthetic, so the answer is known. The parameters are rough values for aluminium-doped 4H-SiC: \(N_A=1.0\times10^{18}\) cm\(^{-3}\), \(N_D=5.0\times10^{16}\) cm\(^{-3}\), \(E=0.200\) eV, \(m=1.5\), \(g=4\) and \(c=1\). The true Hall factor has \(r_0=0.80\) and \(s=-0.5\).

At 300 K, \(N_V=4.61\times10^{19}\) cm\(^{-3}\) and \(kT=0.02585\) eV, so \(\phi=(4.61\times10^{19}/4)\,e^{-7.74}=5.0\times10^{15}\) cm\(^{-3}\). The root of the quadratic is \(p=4.7\times10^{16}\) cm\(^{-3}\). Division by \(r=0.924\) gives \(5.1\times10^{16}\) cm\(^{-3}\), and random noise of 3% standard deviation turns this into the tabulated \(5.30\times10^{16}\) cm\(^{-3}\). Data were made every 50 K from 200 to 700 K; some of them are:

| \(T\) (K) | \(p\) (cm\(^{-3}\)) | \(r\) | \(p_H\) (cm\(^{-3}\)) |
|---|---|---|---|
| 200 | 1.06e15 | 1.131 | 9.30e14 |
| 300 | 4.69e16 | 0.924 | 5.30e16 |
| 400 | 1.80e17 | 0.800 | 2.28e17 |
| 500 | 3.54e17 | 0.716 | 4.81e17 |
| 700 | 6.47e17 | 0.605 | 1.07e18 |

The priors have \(\sigma_r=0.25\), \(\sigma_c=0.30\) and \(\sigma_s=0.50\). The windows are \(10^{16}\) to \(10^{21}\) cm\(^{-3}\) for \(N_A/r_0\), \(10^{-4}\) to 1 for \(N_D/N_A\), and 0.05 to 0.40 eV for \(E\).

At the true parameters, with \(E\) counted in units of 0.01 eV, the singular values divided by the noise are 160, 57, 13, 1.1, 1.0 and zero within rounding. In these units three combinations are well measured, two barely, and one not at all. The weak values and directions depend on the unit chosen for \(E\): with 0.1 eV the fourth value is 3.2, and the weakest direction no longer involves \(E\). With 0.01 eV the two weak values are nearly equal, so the direction given next is one member of a weak plane. A unit step along the weakest measurable direction raises \(E\) by 0.009 eV, \(\ln N_A\) by 0.25 and \(s\) by 0.23, and lowers \(\ln N_D\) by 0.19. To first order it changes the whole data set by about one noise unit; in the full model the change is 1.6 units.

The posterior was sampled with 200 walkers for 8000 steps, of which the first 1500 were discarded. The longest autocorrelation time was 124 steps, which leaves about \(200\times6500/124\approx10^4\) independent samples.

| Quantity | True | Median | Central 95% |
|---|---|---|---|
| \(N_A\) (cm\(^{-3}\)) | 1.0e18 | 2.5e18 | 1.05e18 to 6.7e18 |
| \(N_D\) (cm\(^{-3}\)) | 5.0e16 | 5.3e16 | 2.3e16 to 1.1e17 |
| \(E\) (eV) | 0.200 | 0.215 | 0.200 to 0.235 |
| \(r_0\) | 0.80 | 1.06 | 0.68 to 1.69 |
| \(s\) | −0.50 | 0.01 | −0.39 to 0.30 |

The true \(N_A\) lies just below its interval, and the true \(s\) lies outside its own. Freeing the Hall factor and the prefactor gives a wide answer, but not a centred one. The prior for \(s\) is centred on zero, one prior standard deviation from the truth, and this particular noise adds to the displacement: the posterior maximum lies at \(s=-0.31\) for noiseless data and at \(-0.02\) for these. One data set cannot show how often such intervals cover the truth.

The standard deviation of \(\ln N_A\) is 0.47, well above the floor of 0.19. The floor accounts for \(0.0369/0.47^2\), or about 17%, of the variance; the rest comes from the reduced variables. In the linearized problem at the true parameters, the standard deviation falls from 0.43 at 3% noise to 0.194 at 0.1%, and then stays at 0.192. Better Hall data would help here until the floor is reached. The correlation between \(\ln N_A\) and \(\ln r_0\) is 0.81. The standard deviation of \(\ln r_0\) is 0.233, little below its prior value of 0.25.

Now fix \(r=1\) at all temperatures and \(c=1\), keeping the data and the other priors. The fit gives \(N_A=2.2\times10^{18}\) cm\(^{-3}\) with a standard deviation of 0.048 in the logarithm, 16 standard deviations from the truth. It gives \(E=0.219\pm0.004\) eV, which is 5 standard deviations high. The error in \(E\) is about twice the freeze-out estimate of 0.009 eV, which applies to the coldest point alone. It is the net of two parts: in noiseless fits, \(s=-0.5\) with \(r_0=1\) raises \(E\) by 0.027 eV, and \(r_0=0.80\) with \(s=0\) lowers it by 0.007 eV. The donor density, \(4.5\times10^{16}\) cm\(^{-3}\), happens to be within its error. The sum of squared residuals over \(\sigma^2\), for eleven points, is 2.9, against 2.3 at the posterior maximum with the Hall factor free. In this data set the residuals do not expose the false assumption. So small a sum is unusual. Fitted to noiseless data with the same \(\sigma\), the wrong model leaves a sum of 6.1. Over repeated draws of the noise its median sum is about 12.5, it is 2.9 or less in about 1% of draws, and it exceeds 15.5, the 5% threshold for eight degrees of freedom, in about a third. The bias is not special to this draw: the noiseless fit also gives \(N_A=2.2\times10^{18}\) cm\(^{-3}\) and \(E=0.219\) eV.

Finally, add a chemical measurement of \(N_A\) with 10% uncertainty, its value taken equal to the true one. Reweighting the samples gives \(r_0=0.73\), with the standard deviation of \(\ln r_0\) reduced from 0.233 to 0.137. The true 0.80 is then within one standard deviation. The donors gain little: the standard deviation of \(\ln N_D\) falls only from 0.40 to 0.35.

## What real samples add

An aluminium level near 0.2 eV and a Hall factor that falls below one on heating are roughly the situation in p-type 4H-SiC. Real samples break the assumption of one sharp level with a constant prefactor. To size this, noiseless curves of \(p\) were computed with one effect added at a time and refitted by the ideal model, with the Hall factor known and \(c=1\):

| Added effect | \(\Delta\ln N_A\) | \(\Delta\ln N_D\) | \(\Delta E\) (eV) |
|---|---|---|---|
| Level broadening | −0.01 | −0.07 | 0.000 |
| Excited states | −0.11 | +0.10 | −0.004 |
| Mass growing as \(T^{0.2}\) | +0.08 | +0.17 | +0.002 |
| Level lowering | +0.05 | +0.28 | −0.004 |

The broadening is Gaussian with standard deviation 0.007 eV, the Coulomb energy \(e^2(2N_D)^{1/3}/(4\pi\epsilon_0\epsilon)\) for relative permittivity \(\epsilon=9.7\). The excited states are a hydrogenic \(n=2\) level at 0.054 eV with four times the ground-state degeneracy. The lowering is the same Coulomb energy with the ionized density \(p+N_D\) in place of \(2N_D\), and with \(p\) computed without the lowering. It is counted from its value at 200 K and reaches 0.008 eV at 700 K. These are estimates of scale. The excited-state row depends on where the series is cut: adding \(n=3\) doubles the shifts to −0.22, +0.22 and −0.009 eV, and adding \(n=4\) as well gives −0.34, +0.32 and −0.013 eV. Two effects not in the table can be larger. The prior \(\sigma_c=0.30\) allows only about 20% in the mass; a true mass of 2.6 in place of 1.5 would mean \(\ln c=0.83\) and shifts of +0.20, +0.88 and −0.027 eV. Aluminium also occupies two inequivalent sites in 4H-SiC; equal numbers at 0.19 and 0.23 eV would shift \(\ln N_D\) by −0.49, whereas a splitting of 0.004 eV has no visible effect. Fermi statistics shift the logarithms by 0.002 or less.

The largest shift in the table is that of the donor density under level lowering, 0.28 in the logarithm against a posterior standard deviation of 0.40. For \(N_A\), each tabulated shift is small beside the posterior width of 0.47, though higher excited states would bring theirs to half of it or more, and each exceeds or rivals the 0.048 claimed with \(r\) and \(c\) both fixed, apart from broadening. Hopping between acceptors is left out. The hydrogenic radius of 3.4 angstrom gives a product of radius and \(N_A^{1/3}\) of 0.034, far below the rough value of 0.25 at which a metallic impurity band forms, but this does not exclude hopping in colder samples.

For a sample in this regime, the Hall fit supports an ionization energy good to about 0.02 eV within the model, and an acceptor density known only to a factor of a few. If the device calculation needs \(N_A\) more closely than that, it should come from the chemical measurement, provided that the dopant atoms counted are all active acceptors, with the Hall data then used to constrain the Hall factor. In this example the donor density remains uncertain by about 0.35 in the logarithm.
